\section*{A finely sliced graded surface and its spurious X-ray reflectivity peak}

\section{A bump at nine degrees}

A silica surface has been etched until its density rises gradually, over several nanometres, from vacuum to the bulk value. Its X-ray reflectivity is calculated by cutting the graded region into slices 1 nm thick, each of constant density. Up to $2\theta\approx1.4^\circ$, halving the slices changes the curve by about 6\% or less, and the slicing seems fine enough. Yet near a scattering angle $2\theta=8.7^\circ$ the calculated curve has a clear peak. Does the graded surface produce it, or do the slices?

Let $z$ point into the solid and let $s(z)$ be the laterally averaged electron density relative to the bulk, so that $s$ runs from 0 to 1. Take
\begin{equation}
s(z)=\frac{1}{\sigma\sqrt{2\pi}}\int_{-\infty}^{z}e^{-t^2/2\sigma^2}\,dt,\qquad \sigma=2\ \text{nm}.
\end{equation}
The wavevector transfer is $q=4\pi\sin\theta/\lambda$, with $\lambda=0.154$ nm and $\theta$ measured from the surface. For specular reflection, s polarization and no absorption, the field obeys
\begin{equation}
\psi''+\left[\frac{q^2}{4}-\frac{q_c^2}{4}s(z)\right]\psi=0,\qquad q_c^2=16\pi r_e n_e, \label{wave}
\end{equation}
where $r_e$ is the classical electron radius and $n_e$ the bulk electron density. With 2.2 g/cm$^3$, 60.08 g/mol and 30 electrons per SiO$_2$ unit, $n_e=661.6$ nm$^{-3}$ and $q_c=0.306$ nm$^{-1}$.

Each slice of width $w$ receives the density at its midpoint. In layer $j$ the normal wavenumber is $k_j=\tfrac12\sqrt{q^2-q_c^2s_j}$. At the boundary between layers $j$ and $j+1$, let the incident amplitude be 1, the reflected amplitude $r_j$, the transmitted amplitude $A$, and the wave returning from below $AX$. Continuity of $\psi$ and $\psi'$ gives
\begin{equation}
1+r_j=A(1+X),\qquad k_j(1-r_j)=k_{j+1}A(1-X).
\end{equation}
Divide the second equation by the first. With $f_j=(k_j-k_{j+1})/(k_j+k_{j+1})$, so that $k_{j+1}/k_j=(1-f_j)/(1+f_j)$,
\begin{equation}
\frac{1-r_j}{1+r_j}=\frac{(1-f_j)(1-X)}{(1+f_j)(1+X)}
\quad\Rightarrow\quad
r_j=\frac{f_j+X}{1+f_jX}.
\end{equation}
Here $X=r_{j+1}e^{2ik_{j+1}d_{j+1}}$, where $d_{j+1}$ is the thickness of layer $j+1$. Starting from $X=0$ at the deepest boundary and working upward gives the reflectivity $R$ of the staircase with all multiple reflections. For the smooth profile, equation (\ref{wave}) was integrated directly.

\begin{center}
\begin{tabular}{cccc}
$q$ (nm$^{-1}$) & $w=1$ nm & $w=0.5$ nm & smooth\\
0.5 & $6.11\times10^{-3}$ & $6.18\times10^{-3}$ & $6.21\times10^{-3}$\\
1.0 & $1.25\times10^{-5}$ & $1.33\times10^{-5}$ & $1.35\times10^{-5}$\\
2.0 & $4.2\times10^{-12}$ & $5.3\times10^{-12}$ & $5.8\times10^{-12}$\\
5.0 & $1.0\times10^{-9}$ & $<10^{-16}$ & $<10^{-16}$\\
6.283 & $3.53\times10^{-7}$ & $<10^{-16}$ & $<10^{-16}$\\
7.0 & $2.9\times10^{-8}$ & $<10^{-16}$ & $<10^{-16}$
\end{tabular}
\end{center}

For $w=1$ nm the reflectivity is $4.2\times10^{-12}$ at $q=2$ nm$^{-1}$, yet almost five orders of magnitude higher at 6.283 nm$^{-1}$. The smooth profile has no such rise, so the slices produce the peak. It lies near $2\pi/w=6.283$ nm$^{-1}$, where a single abrupt vacuum--silica step would give $R=3.53\times10^{-7}$: the staircase reflects as if there were no grading at all.

\section{The general statement}

Write $Q=2\pi/w$ and let $R_{\rm sharp}$ be the reflectivity of one abrupt step from 0 to 1. For $q\gg q_c$, with multiple scattering and refraction neglected:

\begin{enumerate}
\item At fixed $q$, the staircase reflectivity tends to that of the smooth profile as $w\to0$.
\item At $q=Q$ the staircase has $R=R_{\rm sharp}$ for every $w$, whatever the shape of the grading.
\item For the error-function profile with $\sigma\ge w$, the true reflectivity near $Q$ is negligible and the equality appears as an isolated spurious peak.
\end{enumerate}

Fine slicing therefore does converge at each $q$, but no single $w$ serves every $q$. (At a fixed wavelength $q$ cannot exceed $4\pi/\lambda$, so $Q$ lies out of reach once $w<\lambda/2$.) The failure is relative to $R_{\rm sharp}$. In absolute terms the peak weakens as $w$ shrinks, because it moves to larger $q$.

\section{Proof}

\subsection{Single scattering}

A small step of height $\Delta$ in $s$ reflects with amplitude
\begin{equation}
\frac{k_1-k_2}{k_1+k_2}=\frac{k_1^2-k_2^2}{(k_1+k_2)^2}\approx\frac{q_c^2\Delta/4}{q^2},
\end{equation}
since $k_1+k_2\approx q$ when $q\gg q_c$. A wave reflected at depth $z$ travels there and back and gains the phase $2(q/2)z=qz$. Adding the steps, and neglecting multiple reflections and refraction,
\begin{equation}
R\approx\left(\frac{q_c}{2q}\right)^4|F|^2,\qquad
F(q)=\int s'(z)e^{iqz}dz,\qquad
F_{\rm st}(q)=\sum_j\Delta_je^{iqz_j}, \label{born}
\end{equation}
with $F$ for the smooth profile and $F_{\rm st}$ for steps at $z_j=z_0+jw$. One abrupt step has $|F|=1$, so $R_{\rm sharp}\approx(q_c/2q)^4$.

\subsection{The height at $Q$}

At $q=Q$ the phase factor is $e^{iQ(z_0+jw)}=e^{iQz_0}e^{2\pi ij}=e^{iQz_0}$, the same for every step. The heights add up to the total rise, $\sum_j\Delta_j=1$, so
\begin{equation}
|F_{\rm st}(Q)|=1,\qquad R(Q)\approx\left(\frac{q_c}{2Q}\right)^4=\left(\frac{q_cw}{4\pi}\right)^4 .
\end{equation}
This proves item 2. It is Bragg reflection from a lattice of steps that exists in the calculation alone. The argument uses neither the shape of $s$ nor the rule that assigns the slice densities.

For the example, $(0.3061/12.566)^4=3.52\times10^{-7}$. The full recursion gives a ratio $R/R_{\rm sharp}$ of 0.9999 at $Q$, and the same to four decimals when the slices are shifted by 0.37 nm, when each slice receives its average density instead of its midpoint density, or when the profile is a logistic function. Halving $w$ should double $Q$ and divide the height by $2^4=16$. The recursion gives $2.20\times10^{-8}$ at 12.57 nm$^{-1}$, lower by a factor 16.03.

\subsection{The whole curve}

With midpoint densities, $\Delta_j=g(z_j)$, where
\begin{equation}
g(z)=s(z+\tfrac w2)-s(z-\tfrac w2)=\int_{-w/2}^{w/2}s'(z+u)\,du .
\end{equation}
Its transform follows by shifting $z$ under the integral. With $\operatorname{sinc}x=\sin x/x$,
\begin{equation}
\int g(z)e^{iqz}dz=F(q)\int_{-w/2}^{w/2}e^{-iqu}du=w\operatorname{sinc}\!\left(\frac{qw}{2}\right)F(q). \label{ghat}
\end{equation}
The function $P(x)=\sum_jg(x+jw)e^{iq(x+jw)}$ has period $w$ in $x$, and $P(z_0)=F_{\rm st}$. Its Fourier coefficients are
\begin{equation}
c_m=\frac1w\int_0^wP(x)e^{-imQx}dx=\frac1w\int_{-\infty}^{\infty}g(z)e^{i(q-mQ)z}dz,
\end{equation}
because $e^{-imQx}=e^{-imQ(x+jw)}$ lets the pieces join into one integral. Inserting (\ref{ghat}) with $q$ replaced by $q-mQ$ gives
\begin{equation}
F_{\rm st}(q)=\sum_{m}e^{imQz_0}\operatorname{sinc}\!\left[\frac{(q-mQ)w}{2}\right]F(q-mQ). \label{copies}
\end{equation}

The term $m=0$ is the true signal, damped by the factor $\operatorname{sinc}(qw/2)$. The others are copies of it centred at multiples of $Q$. For the error-function profile, $s'$ is a Gaussian and $F(q)=e^{-q^2\sigma^2/2}$. As $w\to0$ at fixed $q$, the copies with $m\ne0$ move away and their sum vanishes, while $\operatorname{sinc}(qw/2)\to1$. This proves item 1 for this profile. For any other rising profile, note that midpoint slicing moves each part of the rise to the nearest boundary, a distance of at most $w/2$. No phase changes by more than $qw/2$, so $|F_{\rm st}-F|\le qw/2$, which vanishes as $w\to0$.

\subsection{Width and position of the peak}

Near $Q$ keep $m=1$ and put $\delta=q-Q$. For small $x$, $\operatorname{sinc}^2x\approx1-x^2/3\approx e^{-x^2/3}$; with $x=\delta w/2$ the exponent is $-\delta^2w^2/12$. Hence
\begin{equation}
\frac{R}{R_{\rm sharp}}\approx e^{-S^2\delta^2},\qquad S^2=\sigma^2+\frac{w^2}{12}, \label{shape}
\end{equation}
which is an isolated peak. In single scattering the true signal at $Q$ is a fraction $|F(Q)|^2=e^{-Q^2\sigma^2}$ of $R_{\rm sharp}$, at most $e^{-4\pi^2}\approx7\times10^{-18}$ when $\sigma\ge w$. Refraction, which (\ref{born}) neglects, raises so small a value by orders of magnitude, but the true signal remains negligible. This proves item 3. The ratio falls to one half at $\delta=\pm\sqrt{\ln2}/S$, so its full width is $2\sqrt{\ln2}/S=0.824$ nm$^{-1}$; the recursion gives 0.8235 nm$^{-1}$. A gentler grading makes the peak narrower, not lower, as long as $\sigma\ll4Q/q_c^2$ (about 270 nm here). In a wider grading, refraction puts the steps out of phase and the peak drops.

In $R$ itself the factor $q^{-4}$ pulls the maximum below $Q$. Setting the derivative of $-4\ln q-S^2(q-Q)^2$ to zero gives $q^2-Qq+2/S^2=0$, whose upper root is the maximum. Refraction adds a small shift. Inside the material the local transfer is $\sqrt{q^2-q_c^2s}\approx q-q_c^2s/2q$. Its average over the steps, weighted by $s'$, is $q-q_c^2/4q$, because $\int s\,s'dz=\tfrac12$. This average, not $q$, must match the lattice of steps, so
\begin{equation}
q^*\approx\frac{Q+\sqrt{Q^2-8/S^2}}{2}+\frac{q_c^2}{4Q}.
\end{equation}
With $S^2=4.083$ nm$^2$ this is $6.2042+0.0037=6.208$ nm$^{-1}$, and the recursion puts the maximum at 6.208 nm$^{-1}$. There $R=3.61\times10^{-7}$ and $2\theta=8.73^\circ$.

\section{A second case: alternating slices}

If the periodicity of the slicing is the cause, changing the period while keeping the mean width should create a new peak. Let the widths alternate between $a$ and $2w-a$, with boundaries at $2kw$ and $2kw+a$. Neighbouring midpoints are still $w$ apart, and for a wide grading each of the two sets of boundaries carries half of the total rise. At $q=\pi/w$ and $q=2\pi/w$ all phases $e^{2ikqw}$ equal 1, which leaves
\begin{equation}
|F_{\rm st}|^2\approx\left|\tfrac12\left(1+e^{iqa}\right)\right|^2=\cos^2\frac{qa}{2}.
\end{equation}
For $a=w$ this vanishes at $\pi/w$, as it must for uniform slices. For $a=0.7$ nm and $w=1$ nm it gives 0.206 at $\pi/w$ and 0.345 at $2\pi/w$; the recursion gives 0.205 and 0.346. With uniform slices the ratio at $\pi/w$ is $1.1\times10^{-14}$. The period of the slicing thus decides where peaks can appear, and this irregularity does not cure the artefact. Since $R_{\rm sharp}$ is about 16 times larger at $\pi/w$ than at $2\pi/w$, the new peak for $a=0.7$ nm is even higher in $R$ than the one from uniform slices. This needs $16\cos^2(\pi a/2w)>1$, that is $|a-w|$ larger than about $0.16w$; as $a\to w$ the new peak vanishes.

\section{Choosing the slice width}

Two errors need separate control. The first is the damping of the true signal. Where single scattering dominates, it is a factor $\operatorname{sinc}^2(qw/2)$ in $R$, or about $1-(qw)^2/12$ for small $qw$. At $q=1$ nm$^{-1}$ and $w=1$ nm the factor is 0.919. The computed ratio of staircase to smooth profile is 0.924; the formula omits refraction and multiple scattering.

The second is the copy. To keep it below a fraction $\varepsilon$ of $R_{\rm sharp}$ up to $q_{\max}<Q$, it suffices by (\ref{copies}) that $e^{-\sigma^2(Q-q_{\max})^2}\le\varepsilon$, since the sinc factor lowers the copy further. Taking the logarithm and solving for $w=2\pi/Q$,
\begin{equation}
w\le\frac{2\pi}{q_{\max}+\sqrt{\ln(1/\varepsilon)}/\sigma}.
\end{equation}
For $q_{\max}=7$ nm$^{-1}$ and $\varepsilon=10^{-6}$ this is $2\pi/(7+3.717/2)=0.709$ nm. With that width the largest ratio found between 3 and 7 nm$^{-1}$ is $8.2\times10^{-7}$; with $w=1$ nm it is 1.0. The rule holds for uniform slices, an error-function profile and $q\gg q_c$, with $\varepsilon$ not so small that the corrections to (\ref{born}) exceed it. It bounds the intensity of the copy alone, relative to a sharp surface and not relative to the true signal. Where the true signal is not negligible, the copy also interferes with it and can change $R/R_{\rm sharp}$ by up to $2\sqrt\varepsilon\,|F(q)|$. This bound exceeds $\varepsilon$ once $|F|>\sqrt\varepsilon/2$, as for a polished surface with $\sigma$ of a few tenths of a nanometre.

That true signal should not be estimated from the Gaussian $F$ in the deep tail. At $q=2$ nm$^{-1}$, (\ref{born}) gives $(0.3061/4)^4e^{-16}=3.9\times10^{-12}$, against $5.8\times10^{-12}$ from the wave equation.

\section{Beside a real measurement}

The density, wavelength and $\sigma$ are rough values for an etched silica surface under Cu K$\alpha$ radiation; a well-polished surface is considerably smoother than 2 nm. The spurious peak stands 36 times above a rough detection floor of $10^{-8}$ of the incident beam, so it could be mistaken for a measurable feature. Three effects left out of the model change its height little: absorption by $-0.005\%$, p instead of s polarization by $-2.4\%$, and a rough dispersion correction of 0.4 electron per SiO$_2$ unit by $+2.7\%$. If the slices described atoms with angle-dependent form factors rather than an electron density, the peak would be lower by several per cent. A beam divergence of $0.02^\circ$ blurs $q$ by 0.028 nm$^{-1}$, little beside the width of 0.82 nm$^{-1}$. Real rough surfaces also scatter diffusely, which this specular model does not size. A real layered structure with a 1 nm period could reflect at the same angle. To tell the two apart in a calculation, hold the density profile fixed and reduce $w$ well below $2\pi/q$, where $q$ is the position of the peak: a feature of the profile settles to a fixed height, whereas the artefact leaves that position. Doubling $w$ is no test, because the second-order artefact then falls at the same $q$. The values quoted here are in the numerical output.

\section*{Computed results}
\begin{verbatim}
SiO2 density (rough input): 2.2 g/cm3
wavelength: 0.154 nm; sigma: 2.0 nm; w: 1.0 nm
electron density: 661.6 1/nm3
critical qc: 0.3061 1/nm
Q = 2 pi/w: 6.2832 1/nm
peak position, recursion: 6.2080 1/nm
peak position, formula: 6.2080 1/nm
formula without refraction: 6.2042 1/nm
refraction shift: 0.0037 1/nm
peak angle 2theta: 8.73 deg
R at peak maximum: 3.611e-07
R at Q, staircase: 3.529e-07
R at Q, sharp surface: 3.530e-07
R at Q, (qc w/4 pi)^4: 3.521e-07
R at Q, smooth profile: <1e-16
ratio staircase/sharp at Q: 0.99993
same, slices shifted 0.37 nm: 0.99993
same, slice-averaged density: 0.99993
same, logistic profile: 0.99994
same, second order at 2Q: 0.99998
width of R/R_sharp, recursion: 0.8235 1/nm
width of R/R_sharp, formula: 0.8240 1/nm
w = 0.5 nm: R at 12.566 1/nm: 2.202e-08
w = 0.5 nm: 2theta there: 17.72 deg
height ratio w = 1 to 0.5 nm: 16.028
q (1/nm) | R w=1 nm | R w=0.5 nm | R smooth
0.500 | 6.106e-03 | 6.182e-03 | 6.207e-03
1.000 | 1.249e-05 | 1.326e-05 | 1.352e-05
1.500 | 1.442e-08 | 1.656e-08 | 1.733e-08
2.000 | 4.210e-12 | 5.331e-12 | 5.755e-12
5.000 | 1.007e-09 | <1e-16 | <1e-16
6.283 | 3.529e-07 | <1e-16 | <1e-16
7.000 | 2.865e-08 | <1e-16 | <1e-16
R(w=1 nm)/R(smooth) at q=1/nm: 0.9236
sinc^2(qw/2) at q=1/nm: 0.9194
relative error w=0.1 nm, q=1/nm: -7.88e-04
alternating widths: 0.7 and 1.3 nm
alternating, R/R_sharp at Q/2: 0.2051
alternating, cos^2 at Q/2: 0.2061
alternating, R/R_sharp at Q: 0.3460
alternating, cos^2 at Q: 0.3455
uniform, R/R_sharp at Q/2: 1.1e-14
rule: q_max 7.0 1/nm, fraction 1e-06
rule: largest slice width: 0.709 nm
rule: worst R/R_sharp, 3 to 7 1/nm: 8.23e-07
w = 1 nm: worst R/R_sharp there: 1.000
absorption (rough 75 1/cm): -0.0050 % of R
p instead of s polarization: -2.35 % of R
dispersion (rough 0.4 electron): +2.69 % of R
beam divergence 0.02 deg: 0.0284 1/nm
peak R / rough floor 1e-08: 36.1
\end{verbatim}
